# Janak's theorem: the slope of the energy in an occupation number

**Student:** The claim is that the derivative of the total energy with respect to an occupation number is a Kohn–Sham eigenvalue. But changing one occupation changes the density, the potential, and hence every orbital. How can one eigenvalue contain all that?

**Lecturer:** Let us fix the premises first. Take spatial orbitals $\phi_i$, each with an occupation $0<f_i\le 2$ shared equally between the two spins. The orbitals are orthonormal and vanish at the boundary of the system. Define

$$
n=\sum_i f_i|\phi_i|^2,\qquad T_s=\sum_i f_i t_i,\qquad t_i=-\frac{\hbar^2}{2m}\int\phi_i^*\nabla^2\phi_i\,d^3r .
$$

The energy functional is

$$
E[\{\phi_i\},\{f_i\}]=T_s+\int v\,n\,d^3r+U[n]+E_{xc}[n]+W,
$$

$$
U[n]=\frac{e^2}{8\pi\varepsilon_0}\iint\frac{n(\mathbf r)\,n(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r\,d^3r' .
$$

Here $v$ is the external potential energy of an electron, and $W$ is the self-energy of the fixed positive charge. Neither depends on the $f_i$ or the $\phi_i$.

**Student:** If I change one $f_i$ alone, the electron number $\sum_i f_i$ becomes fractional. Is $E_{xc}$ even defined there?

**Lecturer:** That is a premise: $E_{xc}[n]$ is defined for such densities and has a functional derivative $v_{xc}=\delta E_{xc}/\delta n$ for variations that change the electron number too. This fixes the additive constant in $v_{xc}$. Variations at fixed number would leave it free, because $\int C\,\delta n\,d^3r=0$ for any constant $C$ when $\int\delta n\,d^3r=0$.

The last premise is that, for each set of occupations considered, $E$ is stationary in the orbitals under orthonormality, and that the resulting orbitals can be followed differentiably as the occupations change.

## From stationarity to the Kohn–Sham equations

**Student:** Then show me where the eigenvalues come from. I don't want them put in by hand.

**Lecturer:** Vary the orbitals at fixed occupations. The kinetic operator is Hermitian on functions that vanish at the boundary, so

$$
\delta T_s=\sum_i f_i\,2\,\mathrm{Re}\,\Big\langle\delta\phi_i\Big|-\frac{\hbar^2}{2m}\nabla^2\Big|\phi_i\Big\rangle .
$$

The density changes by $\delta n=\sum_i f_i\,2\,\mathrm{Re}(\delta\phi_i^*\phi_i)$. The Hartree energy is quadratic in $n$ with a symmetric kernel, so its two equal first-order terms remove the factor one half:

$$
\delta U=\int v_H\,\delta n\,d^3r,\qquad
v_H(\mathbf r)=\frac{e^2}{4\pi\varepsilon_0}\int\frac{n(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r' .
$$

Collecting the terms gives

$$
\delta E=\sum_i f_i\,2\,\mathrm{Re}\,\langle\delta\phi_i|h|\phi_i\rangle,\qquad
h=-\frac{\hbar^2}{2m}\nabla^2+v+v_H+v_{xc}. \tag{1}
$$

**Student:** The variations aren't free, though. The orbitals must stay orthonormal.

**Lecturer:** So use two kinds of variation that respect this to first order.

*Leaving the span.* Let $\delta\phi_i=\eta\chi$, with $\chi$ orthogonal to all the orbitals and $\eta$ a small complex number. Stationarity requires $\mathrm{Re}(\eta^*\langle\chi|h|\phi_i\rangle)=0$. Taking $\eta$ real and then imaginary gives $\langle\chi|h|\phi_i\rangle=0$. Thus $h\phi_i$ lies in the span of the orbitals:

$$
h\phi_i=\sum_j\phi_j h_{ji},\qquad h_{ji}=\langle\phi_j|h|\phi_i\rangle .
$$

*Rotating inside the span.* Let $\delta\phi_i=\eta\phi_j$ and $\delta\phi_j=-\eta^*\phi_i$. Since $h$ is Hermitian, (1) becomes

$$
\delta E=2\,\mathrm{Re}\,[f_i\eta^*h_{ji}-f_j\eta h_{ij}]
=2\,\mathrm{Re}\,[\eta^*(f_i-f_j)h_{ji}] .
$$

This vanishes for every $\eta$, so $(f_i-f_j)h_{ji}=0$.

**Student:** That says nothing about $h_{ji}$ when $f_i=f_j$.

**Lecturer:** Correct. But a unitary rotation among equally occupied orbitals leaves both $n$ and $T_s$ unchanged, so $E$ and $h$ are unchanged as well. We use that freedom to diagonalise $h$ within each such group. Between groups the elements already vanish. Therefore

$$
h\phi_i=\varepsilon_i\phi_i . \tag{2}
$$

The differentiable family of orbitals in the premises is taken to satisfy (2) at each point of the path.

## The derivative

**Student:** Now change $f_i$, and please keep the relaxation terms.

**Lecturer:** All of them. The chain rule gives an explicit part, at fixed orbitals, and a part from the motion of every orbital. The second part is (1) with $\delta\phi_j$ replaced by $\partial\phi_j/\partial f_i$:

$$
\frac{dE}{df_i}=\left.\frac{\partial E}{\partial f_i}\right|_{\phi}
+\sum_j f_j\,2\,\mathrm{Re}\,\Big\langle\frac{\partial\phi_j}{\partial f_i}\Big|h\Big|\phi_j\Big\rangle . \tag{3}
$$

For the explicit part, $\partial T_s/\partial f_i=t_i$ and $\partial n/\partial f_i=|\phi_i|^2$. Hence

$$
\left.\frac{\partial E}{\partial f_i}\right|_{\phi}
=t_i+\int(v+v_H+v_{xc})|\phi_i|^2\,d^3r
=\langle\phi_i|h|\phi_i\rangle=\varepsilon_i .
$$

For the relaxation part, insert (2). The eigenvalues are real, so

$$
\sum_j f_j\varepsilon_j\,2\,\mathrm{Re}\,\Big\langle\frac{\partial\phi_j}{\partial f_i}\Big|\phi_j\Big\rangle
=\sum_j f_j\varepsilon_j\frac{\partial}{\partial f_i}\langle\phi_j|\phi_j\rangle=0 ,
$$

because each norm stays equal to 1 along the path. What remains is Janak's theorem:

$$
\boxed{\frac{dE}{df_i}=\varepsilon_i} \tag{4}
$$

**Student:** So the orbitals do move, but their motion doesn't change the energy to first order?

**Lecturer:** Yes. Stationarity removes the first-order effect. At a finite change of $f_i$ the relaxation enters through the variation of $\varepsilon_i$ along the path. Integrating (4) with the other occupations fixed gives

$$
E(f_i=b)-E(f_i=a)=\int_a^b\varepsilon_i(f_i)\,df_i . \tag{5}
$$

**Student:** If the slope is $\varepsilon_i$, why isn't the energy just $\sum_j f_j\varepsilon_j$?

**Lecturer:** Differentiate that sum. You get $\varepsilon_i+\sum_j f_j\,\partial\varepsilon_j/\partial f_i$, because the eigenvalues themselves depend on the occupations. Multiplying (2) by $f_j\phi_j^*$, integrating and summing also shows the difference directly:

$$
\sum_j f_j\varepsilon_j=T_s+\int v\,n\,d^3r+2U+\int v_{xc}\,n\,d^3r .
$$

The Hartree energy is counted twice, and $\int v_{xc}n\,d^3r$ stands in place of $E_{xc}$.

## A jellium sphere as a charge-storage node

**Student:** I'd like to see it survive a calculation in which the orbital really relaxes.

**Lecturer:** Take a model of a metal nanocrystal that stores charge in a memory oxide. The ions become a uniform positive sphere of charge $Ze$, $Z=2$, with an assumed radius $R$ of 0.5 nm. The oxide is an impenetrable wall at $R$, and its polarisation is left out of the model. One spherical orbital holds $f$ electrons, and $E_{xc}$ is the spin-unpolarised local-density exchange energy, with correlation set to zero.

Let $x=r/R$ and $\rho=R/a_0$, with $a_0$ the Bohr radius and $E_h$ the Hartree energy. Write

$$
\phi=\frac{P(x)}{\sqrt{4\pi R}\,r},\qquad P=\cos\theta\,P_1+\sin\theta\,P_2,\qquad P_k=\sqrt2\sin k\pi x .
$$

**Student:** Two basis functions can't solve the full Kohn–Sham equation. Does the theorem still apply?

**Lecturer:** It applies to the model in which orbitals and variations are confined to this fixed span. Stationarity then makes $\phi$ an eigenvector of the $2\times2$ matrix of $h$. Since $\partial\phi/\partial f$ lies in the same span, the relaxation term in (3) vanishes by the same norm argument.

Now the energy. Let $q(x)=\int_0^xP^2\,dy$. The total charge inside $x$, in units of $e$, is $G(x)=Zx^3-fq(x)$, and outside the sphere it is $Z-f$. By Gauss's law the electrostatic field energy, which equals $\int vn\,d^3r+U+W$, is

$$
\frac{E_h}{2\rho}\left[\int_0^1\frac{G^2}{x^2}\,dx+(Z-f)^2\right].
$$

The exchange energy is $-\tfrac34(3/\pi)^{1/3}\int n^{4/3}d^3r$ in atomic units, with $n=fP^2/(4\pi\rho^3x^2)$. Together with the kinetic energy,

$$
\begin{aligned}
\frac{E}{E_h}={}&\frac{f\pi^2}{2\rho^2}(\cos^2\theta+4\sin^2\theta)
+\frac1{2\rho}\left[\int_0^1\frac{G^2}{x^2}dx+(Z-f)^2\right]\\
&-\frac{K f^{4/3}}{\rho}\int_0^1\left(\frac{P^2}{x^2}\right)^{4/3}x^2dx,
\qquad K=\frac34\left(\frac{3}{4\pi^2}\right)^{1/3}.
\end{aligned}
$$

**Student:** And the eigenvalue? If you obtain it by differentiating this expression in $f$, you've assumed the answer.

**Lecturer:** We diagonalise $h$ instead. The electrostatic potential energy of an electron is $-(E_h/\rho)\left[\int_x^1G\,y^{-2}dy+Z-f\right]$. Let $q_{kl}(x)=\int_0^xP_kP_l\,dy$, so that $q_{kl}(1)=\delta_{kl}$. One integration by parts gives

$$
\begin{aligned}
\frac{h_{kl}}{E_h}={}&\frac{k^2\pi^2}{2\rho^2}\delta_{kl}
-\frac1\rho\left[\int_0^1\frac{q_{kl}G}{x^2}dx+(Z-f)\delta_{kl}\right]\\
&-\frac{4Kf^{1/3}}{3\rho}\int_0^1P_kP_l\left(\frac{P^2}{x^2}\right)^{1/3}dx .
\end{aligned}
$$

For each $f$, the condition $\partial E/\partial\theta=0$ is solved with its integrals summed by the midpoint rule on 40 cells. The matrix is then built from that orbital, and its lower eigenvalue is $\varepsilon$:

| $f$ | $\theta$ (rad) | $\varepsilon$ (eV) |
|---|---:|---:|
| 1 | 0.0313 | −3.49 |
| 3/2 | −0.0439 | −1.41 |
| 2 | −0.107 | 0.611 |

**Student:** The angle changes, so the orbital relaxes. Now the slope.

**Lecturer:** Re-solve for $\theta$ at $f=3/2\pm\delta$ with $\delta=$ 0.02, and take the difference of the two relaxed total energies:

$$
\frac{E(3/2+\delta)-E(3/2-\delta)}{2\delta}=−1.411\ \text{eV}.
$$

The eigenvalue at $f=3/2$ is −1.411 eV. The first number uses total energies alone, the second a matrix diagonalisation.

**Student:** What about removing a whole electron? Can I read that energy from $-\varepsilon$ at $f=2$?

**Lecturer:** Use (5). The relaxed energies give $E(1)-E(2)=$ 1.42 eV. Simpson's rule on the three eigenvalues gives

$$
-\int_1^2\varepsilon\,df\approx-\frac{\varepsilon(1)+4\varepsilon(3/2)+\varepsilon(2)}6=1.42\ \text{eV}.
$$

The endpoint value $-\varepsilon(2)$ is −0.611 eV. It is lower than the removal energy because $\varepsilon$ falls from row to row as $f$ goes from 2 to 1.

**Student:** And if I freeze the orbital at its $f=2$ shape while removing the electron?

**Lecturer:** Then the final energy is higher by 91.9 meV. That is the relaxation energy of the finite step. In the derivative at a point it has no first-order part, which is why the slope there is the eigenvalue alone.